# The Casimir-Polder integral for C6, two hydrogen atoms, and London's formula: a numerical check

```python
"""Dispersion coefficient C6 of two neutral spherical atoms, E(R) = -C6/R^6.

Result under test (atomic units):
    C6 = (3/pi) * integral_0^inf alpha_A(i w) alpha_B(i w) dw
       = 6 * sum_ab z2_a z2_b / (E_a + E_b)
alpha(i w) = sum_n 2 E_n z2_n / (E_n^2 + w^2) is the dipole polarizability,
E_n an excitation energy, z2_n = |<n|z|0>|^2.  Two hydrogen atoms: 6.499.
One pole per atom gives London's formula
    C6 = (3/2) alpha_A alpha_B w_A w_B / (w_A + w_B).
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import eigh, solve_banded
from pyscf import gto

EV = constants.value("Hartree energy in eV")
ANG = constants.value("Bohr radius") * 1e10
C6_UNIT = EV * ANG**6          # hartree bohr^6 -> eV angstrom^6
VOL = ANG**3                   # bohr^3 -> angstrom^3


def london(alpha_a, alpha_b, w_a, w_b):
    return 1.5 * alpha_a * alpha_b * w_a * w_b / (w_a + w_b)


def double_sum(e_a, z2_a, e_b, z2_b):
    """Second-order perturbation sum over pairs of excited states."""
    return 6 * np.sum(np.outer(z2_a, z2_b) / (e_a[:, None] + e_b[None, :]))


def alpha_poles(w, energy, z2):
    return np.sum(2 * energy * z2 / (energy**2 + w**2))


# Quadrature on the half line 0 < w < infinity
t, weight = np.polynomial.legendre.leggauss(80)
freq = 0.5 * (1 + t) / (1 - t)
freq_weight = weight / (1 - t)**2


def casimir_polder(alpha_a, alpha_b):
    a = np.array([alpha_a(w) for w in freq])
    b = np.array([alpha_b(w) for w in freq])
    return 3 / np.pi * np.sum(freq_weight * a * b)


# --- Leading term of the Coulomb interaction between two neutral atoms
x1, y1, z1, x2, y2, z2s, eps = sp.symbols("x1 y1 z1 x2 y2 z2 eps", real=True)


def inverse_distance_times_R(ux, uy, uz):
    """R/|R e_z + u| with eps = 1/R."""
    return (1 + 2 * eps * uz + eps**2 * (ux**2 + uy**2 + uz**2))**sp.Rational(-1, 2)


coulomb = (1 + inverse_distance_times_R(x2 - x1, y2 - y1, z2s - z1)
           - inverse_distance_times_R(x2, y2, z2s)
           - inverse_distance_times_R(-x1, -y1, -z1))
taylor = [sp.expand(sp.diff(coulomb, eps, m).subs(eps, 0) / sp.factorial(m))
          for m in range(3)]
assert taylor[0] == 0 and taylor[1] == 0
assert sp.expand(taylor[2] - (x1 * x2 + y1 * y2 - 2 * z1 * z2s)) == 0


# --- Hydrogen p-wave response in functions r^2 exp(-r) L_k^3(2r)
def hydrogen_matrices(size):
    k = np.arange(size)
    hamiltonian = np.diag(k + 1.0)                 # H - E0
    off = -0.5 * np.sqrt((k[:-1] + 1.0) * (k[:-1] + 4.0))
    overlap = np.diag(k + 2.0) + np.diag(off, 1) + np.diag(off, -1)
    source = np.sqrt(1.5) * overlap[:, 0]          # <k| r |1s>, radial
    return hamiltonian, overlap, source


def hydrogen_states(size):
    hamiltonian, overlap, source = hydrogen_matrices(size)
    energy, vectors = eigh(hamiltonian, overlap)
    return energy, (source @ vectors)**2 / 3


# Matrices recomputed from exact integrals over the explicit functions
r = sp.symbols("r", positive=True)


def integral_exp(expression):
    """Integral of polynomial * exp(-2r) over r > 0."""
    poly = sp.Poly(sp.expand(expression), r)
    return sum(c * sp.factorial(m[0]) / sp.Integer(2)**(m[0] + 1)
               for m, c in poly.terms())


polys = [sp.expand(r**2 * sp.assoc_laguerre(k, 3, 2 * r)) for k in range(4)]
norms = [sp.sqrt(integral_exp(p * p / r)) for p in polys]
h_test, s_test, b_test = hydrogen_matrices(4)
for j in range(4):
    b_exact = integral_exp(polys[j] * 2 * r**2) / norms[j]
    assert abs(float(b_exact) - b_test[j]) < 1e-12
    for k in range(4):
        p = polys[k]
        hp = (-(sp.diff(p, r, 2) - 2 * sp.diff(p, r) + p) / 2
              + p / r**2 - p / r + p / 2)
        scale = norms[j] * norms[k]
        assert abs(float(integral_exp(polys[j] * hp) / scale) - h_test[j, k]) < 1e-12
        assert abs(float(integral_exp(polys[j] * p) / scale) - s_test[j, k]) < 1e-12

sizes = [1, 2, 3, 5, 10, 20, 30]
c6_by_size = []
for size in sizes:
    e, s = hydrogen_states(size)
    c6_by_size.append(double_sum(e, s, e, s))
assert abs(c6_by_size[0] - 6) < 1e-12
assert abs(c6_by_size[1] - 363 / 56) < 1e-12
assert np.all(np.diff(c6_by_size) > -1e-11)        # bounds from below
assert abs(c6_by_size[-1] - c6_by_size[-2]) < 1e-6
e_two, z2_two = hydrogen_states(2)
assert np.allclose(e_two, [0.4, 1.0]) and np.allclose(z2_two, [5 / 6, 1 / 6])

e_h, z2_h = hydrogen_states(30)
c6_h = c6_by_size[-1]
alpha_h = alpha_poles(0.0, e_h, z2_h)
assert abs(alpha_h - 4.5) < 1e-10
assert abs(np.sum(z2_h) - 1) < 1e-10
assert abs(e_h[0] - 0.375) < 1e-6                  # 1s -> 2p
assert round(c6_h, 3) == 6.499

# --- Independent polarizability: finite differences on a radial grid
step = 0.01
grid = step * np.arange(1, 3001)
grid_source = 2 * grid**2 * np.exp(-grid)


def alpha_grid(w):
    band = np.zeros((3, grid.size), dtype=complex)
    band[0, 1:] = band[2, :-1] = -0.5 / step**2
    band[1] = 1 / step**2 + 1 / grid**2 - 1 / grid + 0.5 + 1j * w
    response = solve_banded((1, 1), band, grid_source)
    return 2 / 3 * step * np.sum(grid_source * response.real)


c6_grid = casimir_polder(alpha_grid, alpha_grid)
assert abs(c6_grid / c6_h - 1) < 2e-4              # grid error of order step^2
sample_ev = [0.0, 10.0, 20.0, 50.0]
sample = [(w, alpha_poles(w / EV, e_h, z2_h), alpha_grid(w / EV)) for w in sample_ev]
for _, from_states, from_grid in sample:
    assert abs(from_grid / from_states - 1) < 5e-4

# --- Full Coulomb interaction, one electron on each atom, diagonalized
gaussians = ([[0, [0.04 * 2.4**k, 1.0]] for k in range(9)]
             + [[1, [0.04 * 2.4**k, 1.0]] for k in range(5)]
             + [[2, [0.08 * 2.5**k, 1.0]] for k in range(3)])


def interaction_energy(distance):
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance)]], unit="Bohr",
                basis={"H": gaussians}, verbose=0)
    n, shells = mol.nao_nr() // 2, mol.nbas // 2
    with mol.with_rinv_origin((0.0, 0.0, 0.0)):
        near_a = mol.intor("int1e_rinv")
    with mol.with_rinv_origin((0.0, 0.0, distance)):
        near_b = mol.intor("int1e_rinv")
    atom_h = (mol.intor("int1e_kin") - near_a)[:n, :n]
    energy, c = eigh(atom_h, mol.intor("int1e_ovlp")[:n, :n])
    first_to_b = c.T @ near_b[:n, :n] @ c
    second_to_a = c.T @ near_a[n:, n:] @ c
    repulsion = mol.intor("int2e", shls_slice=(0, shells, 0, shells,
                                               shells, 2 * shells, shells, 2 * shells))
    pair = np.einsum("pqrs,pi,qk,rj,sl->ijkl", repulsion, c, c, c, c,
                     optimize=True).reshape(n * n, n * n)
    one = np.eye(n)
    pair = pair - np.kron(first_to_b, one) - np.kron(one, second_to_a)
    excitation = energy - energy[0]
    pair += np.diag((excitation[:, None] + excitation[None, :]).ravel()
                    + 1 / distance)
    pair = (pair + pair.T) / 2
    return eigh(pair, eigvals_only=True, subset_by_index=[0, 0])[0]


distances = np.array([10.0, 15.0]) / ANG
shifts = np.array([interaction_energy(d) for d in distances])
scaled = -shifts * distances**6                    # C6 + C8/R^2 + ...
c6_coulomb = ((scaled[0] * distances[0]**2 - scaled[1] * distances[1]**2)
              / (distances[0]**2 - distances[1]**2))
assert abs(c6_coulomb / c6_h - 1) < 0.01           # finite Gaussian basis

# --- London's formula from normal modes of two unlike coupled oscillators
a_a, a_b, w_a, w_b, far = 4.5, 10.0, 0.43, 0.30, 40.0
zero_point = -1.5 * (w_a + w_b)
for geometry in (1.0, 1.0, -2.0):
    coupling = geometry / far**3 * np.sqrt(a_a * a_b) * w_a * w_b
    squares = np.linalg.eigvalsh([[w_a**2, coupling], [coupling, w_b**2]])
    zero_point += 0.5 * np.sum(np.sqrt(squares))
assert abs(-zero_point * far**6 / london(a_a, a_b, w_a, w_b) - 1) < 1e-5
one_pole = casimir_polder(lambda w: a_a * w_a**2 / (w_a**2 + w**2),
                          lambda w: a_b * w_b**2 / (w_b**2 + w**2))
assert abs(one_pole / london(a_a, a_b, w_a, w_b) - 1) < 1e-8

# --- Integral and one-pole bounds on random spectra of unlike atoms
rng = np.random.default_rng(7)
for _ in range(30):
    ea, eb = np.sort(rng.uniform(0.3, 2, 4)), np.sort(rng.uniform(0.3, 2, 3))
    sa, sb = rng.uniform(0.1, 1, 4), rng.uniform(0.1, 1, 3)
    total = double_sum(ea, sa, eb, sb)
    by_integral = casimir_polder(lambda w: alpha_poles(w, ea, sa),
                                 lambda w: alpha_poles(w, eb, sb))
    assert abs(by_integral / total - 1) < 1e-8
    pa, pb = alpha_poles(0, ea, sa), alpha_poles(0, eb, sb)
    assert london(pa, pb, ea[0], eb[0]) < total
    assert total < london(pa, pb, 2 * sa.sum() / pa, 2 * sb.sum() / pb)

# --- One-pole energies for hydrogen
w_fit = 4 * c6_h / (3 * alpha_h**2)
choices = [("lowest excitation", e_h[0]), ("fitted to C6", w_fit),
           ("mean 2<z^2>/alpha", 2 * z2_h.sum() / alpha_h),
           ("ionization energy", 0.5)]
estimates = [london(alpha_h, alpha_h, w, w) for _, w in choices]
assert estimates[0] < c6_h < estimates[2] < estimates[3]
hbar_c = constants.hbar * constants.c / constants.e * 1e10   # eV angstrom

print(f"1 hartree = {EV:.4f} eV")
print(f"1 bohr = {ANG:.6f} angstrom")
print(f"1 hartree bohr^6 = {C6_UNIT:.6f} eV angstrom^6")
print(f"H static polarizability = {alpha_h:.4f} bohr^3 = {alpha_h * VOL:.4f} angstrom^3")
print("Two-function basis for H:")
for energy, strength in zip(e_two, z2_two):
    print(f"  E = {energy * EV:.3f} eV, z^2 = {strength * ANG**2:.5f} angstrom^2")
print("alpha(i w) of H, angstrom^3: states, radial grid")
for w, from_states, from_grid in sample:
    print(f"  hbar w = {w:4.1f} eV: {from_states * VOL:.5f}, {from_grid * VOL:.5f}")
print("C6 of H-H against number of basis functions:")
for size, value in zip(sizes, c6_by_size):
    print(f"  {size:2d}: {value * C6_UNIT:.6f} eV angstrom^6")
print(f"C6 two functions = {c6_by_size[1]:.6f} hartree bohr^6")
print(f"C6 two functions / converged = {c6_by_size[1] / c6_h:.5f}")
print(f"C6 converged = {c6_h:.6f} hartree bohr^6")
print(f"C6 converged = {c6_h * C6_UNIT:.5f} eV angstrom^6")
print(f"C6 integral, radial grid = {c6_grid * C6_UNIT:.5f} eV angstrom^6")
print("Full Coulomb diagonalization:")
for d, shift, value in zip(distances, shifts, scaled):
    print(f"  R = {d * ANG:.1f} angstrom: E = {shift * EV:.4e} eV")
    print(f"    -E R^6 = {value * C6_UNIT:.4f} eV angstrom^6")
print(f"  C6 with R^-8 part removed = {c6_coulomb * C6_UNIT:.4f} eV angstrom^6")
print("London formula for H-H: pole energy, C6, ratio to converged C6")
for (name, w), value in zip(choices, estimates):
    print(f"  {name}: {w * EV:.3f} eV, {value * C6_UNIT:.4f} eV angstrom^6, "
          f"{value / c6_h:.4f}")
print(f"Retardation length hbar c/(fitted energy) = {hbar_c / (w_fit * EV):.1f} angstrom")
print("verified")
```

Running it gives:

```
1 hartree = 27.2114 eV
1 bohr = 0.529177 angstrom
1 hartree bohr^6 = 0.597527 eV angstrom^6
H static polarizability = 4.5000 bohr^3 = 0.6668 angstrom^3
Two-function basis for H:
  E = 10.885 eV, z^2 = 0.23336 angstrom^2
  E = 27.211 eV, z^2 = 0.04667 angstrom^2
alpha(i w) of H, angstrom^3: states, radial grid
  hbar w =  0.0 eV: 0.66683, 0.66683
  hbar w = 10.0 eV: 0.37978, 0.37978
  hbar w = 20.0 eV: 0.17429, 0.17429
  hbar w = 50.0 eV: 0.03883, 0.03883
C6 of H-H against number of basis functions:
   1: 3.585161 eV angstrom^6
   2: 3.873255 eV angstrom^6
   3: 3.882995 eV angstrom^6
   5: 3.883342 eV angstrom^6
  10: 3.883343 eV angstrom^6
  20: 3.883343 eV angstrom^6
  30: 3.883343 eV angstrom^6
C6 two functions = 6.482143 hartree bohr^6
C6 two functions / converged = 0.99740
C6 converged = 6.499027 hartree bohr^6
C6 converged = 3.88334 eV angstrom^6
C6 integral, radial grid = 3.88336 eV angstrom^6
Full Coulomb diagonalization:
  R = 10.0 angstrom: E = -4.0975e-06 eV
    -E R^6 = 4.0975 eV angstrom^6
  R = 15.0 angstrom: E = -3.4930e-07 eV
    -E R^6 = 3.9788 eV angstrom^6
  C6 with R^-8 part removed = 3.8838 eV angstrom^6
London formula for H-H: pole energy, C6, ratio to converged C6
  lowest excitation: 10.204 eV, 3.4031 eV angstrom^6, 0.8763
  fitted to C6: 11.644 eV, 3.8833 eV angstrom^6, 1.0000
  mean 2<z^2>/alpha: 12.094 eV, 4.0333 eV angstrom^6, 1.0386
  ionization energy: 13.606 eV, 4.5375 eV angstrom^6, 1.1684
Retardation length hbar c/(fitted energy) = 169.5 angstrom
verified
```
